# Shared Quantum Capacitance in a Double-Gated Atomically Thin Channel

## Problem

An atomically thin semiconductor lies midway between two identical metal gates. The insulator on each side has capacitance $C_{ox}$ per area. Treat the channel as one sheet at one electrostatic potential, in equilibrium with a grounded source.

Let $Q$ be the magnitude of the electron charge per area, and let $u=(E_F-E_c)/q$ be the height of the Fermi level above the band edge, in volts. The quantum capacitance is $C_q=dQ/du$. The gate voltage $V$ is measured from the value that would put $E_F$ at the band edge if the channel held no charge.

"Double gate" means that both gates are tied together at $V$. "Single gate" means that one gate is at $V$ and the other is disconnected and neutral.

(a) Find the capacitance $C=dQ/dV$ per area for each connection.

(b) Show that, at equal carrier density and for finite positive $C_q$, the double-gate value is less than twice the single-gate value. Identify the cause.

(c) Evaluate both for a parabolic band with mass $0.5\,m_0$ and spin-valley degeneracy $g=4$, at 300 K and $n=10^{13}\ \mathrm{cm^{-2}}$. Each insulator is 4 nm thick with relative permittivity 20.

(d) Does the bound survive if the two connections are compared at equal gate voltage instead?

(e) Which neglected effects matter most for these numbers?

## Solution

### (a) The two capacitances

The grounded source fixes $E_F$. When the sheet's electrostatic potential rises, $E_c$ falls by the same number of electron-volts, so $u$ is also the sheet's potential, measured from the point where $E_c=E_F$. With the stated zero of $V$, the voltage across an active insulator is $V-u$.

Each active gate therefore carries charge $C_{ox}(V-u)$. A disconnected neutral gate carries no net charge, so if it has no stray capacitance to anything else, Gauss's law leaves no field between it and the sheet. For $N$ active gates, the sheet charge balances the gate charge:

$$Q(u)=N C_{ox}(V-u)\quad\Longrightarrow\quad V=u+\frac{Q(u)}{N C_{ox}} .$$

Differentiate with respect to $u$, using $dQ/du=C_q$:

$$\frac{dV}{du}=1+\frac{C_q}{N C_{ox}}=\frac{N C_{ox}+C_q}{N C_{ox}} .$$

Then

$$C=\frac{dQ}{dV}=\frac{dQ/du}{dV/du}=\frac{N C_{ox}C_q}{N C_{ox}+C_q}.$$

For $N=1$ and $N=2$ this gives

$$C_{SG}=\frac{C_{ox}C_q}{C_{ox}+C_q},\qquad C_{DG}=\frac{2C_{ox}C_q}{2C_{ox}+C_q}.$$

The two insulators act in parallel, and the pair is in series with one quantum capacitance.

### (b) Less than twice

Equal density means equal $u$, hence equal $C_q$. Dividing the two results,

$$\frac{C_{DG}}{C_{SG}}=\frac{2(C_{ox}+C_q)}{2C_{ox}+C_q}.$$

The shortfall from two is

$$2-\frac{C_{DG}}{C_{SG}}=\frac{2(2C_{ox}+C_q)-2(C_{ox}+C_q)}{2C_{ox}+C_q}=\frac{2C_{ox}}{2C_{ox}+C_q}.$$

For finite positive $C_q$ this lies strictly between 0 and 1, so $C_{SG}<C_{DG}<2C_{SG}$. If $C_q\gg C_{ox}$, the insulators limit the response and the ratio tends to 2. If $C_q\ll C_{ox}$, the channel limits it, both capacitances tend to $C_q$, and the ratio tends to 1. The sign of $C_q$ matters: a negative value below $-2C_{ox}$ would make the shortfall negative.

To see the cause, divide the numerator and denominator of $C_{DG}$ by 2:

$$C_{DG}=2\,\frac{C_{ox}(C_q/2)}{C_{ox}+C_q/2}.$$

The double gate is equivalent to two single-gate devices in parallel, each with only half the quantum capacitance. Suppose instead that the gates enclosed two separate sheets, each holding the same density as the single-gate channel and so the same full $C_q$. By symmetry no field would exist between the sheets, each would behave as a single-gate device, and the total would be $2C_{SG}$. The loss therefore comes from sharing one sheet's $C_q$ between two gates. This control carries twice the total density. If the two sheets instead shared the original density, each would have a smaller $C_q$ in a parabolic band, and for the numbers of (c) the ratio would be 1.88.

The definition of "single gate" also matters. Let the second gate be held at a fixed voltage $V_b$ rather than disconnected. Then $Q=C_{ox}(V-u)+C_{ox}(V_b-u)$. A small change of $V$ alone gives

$$C_q\,du=C_{ox}\,dV-2C_{ox}\,du\quad\Longrightarrow\quad \frac{du}{dV}=\frac{C_{ox}}{2C_{ox}+C_q},$$

$$\frac{dQ}{dV}=C_q\frac{du}{dV}=\frac{C_{ox}C_q}{2C_{ox}+C_q}=\frac{C_{DG}}{2}.$$

At the same channel state, driving both gates then doubles the channel-charge response exactly. The second gate already loads the channel, even though its voltage does not move. A real disconnected gate lies between the two cases, because it has a stray capacitance $C_s$ (per channel area) to ground. It then loads the channel with $C_{ox}C_s/(C_{ox}+C_s)$. For the numbers of (c) the ratio rises from 1.82 to 1.91 at $C_s=C_{ox}$ and to 1.98 at $C_s=10\,C_{ox}$. In a micrometre-size device a contact pad alone can exceed $C_{ox}$ times the channel area.

### (c) Numbers

First find $C_q$. Counting occupied states in two dimensions, with $E=\hbar^2k^2/2m$ and $k\,dk=m\,dE/\hbar^2$,

$$n=\frac{g}{2\pi}\int_0^\infty \frac{k\,dk}{1+e^{(E-qu)/k_BT}}=\frac{gm}{2\pi\hbar^2}\int_0^\infty\frac{dE}{1+e^{(E-qu)/k_BT}} .$$

The last integrand has the antiderivative $-k_BT\ln\!\left(1+e^{-(E-qu)/k_BT}\right)$, so the integral is $k_BT\ln(1+e^{qu/k_BT})$. With $V_t=k_BT/q$ and $Q=qn$,

$$Q=C_{dos}V_t\ln\!\left(1+e^{u/V_t}\right),\qquad C_{dos}=\frac{q^2gm}{2\pi\hbar^2}.$$

Differentiating gives

$$C_q=\frac{C_{dos}}{1+e^{-u/V_t}} .$$

The charge formula gives $1+e^{u/V_t}=e^{Q/(C_{dos}V_t)}$. Since $1/(1+e^{-u/V_t})=1-1/(1+e^{u/V_t})$,

$$C_q=C_{dos}\left(1-e^{-Q/(C_{dos}V_t)}\right).$$

Here $C_{dos}=66.93\ \mathrm{\mu F/cm^2}$, $V_t=25.85$ mV and $Q=1.602\ \mathrm{\mu C/cm^2}$. The exponent is $1.602/(66.93\times0.02585)=0.926$, which gives $C_q=40.4\ \mathrm{\mu F/cm^2}$ and $u=10.9$ mV. The gas is only weakly degenerate, so $C_{dos}$ overstates $C_q$ by about 66%. Using it would raise $C_{SG}$ by about 4%, $C_{DG}$ by about 8%, and the ratio found below from 1.82 to 1.88.

Each insulator has $C_{ox}=20\,\varepsilon_0/(4\ \mathrm{nm})=4.427\ \mathrm{\mu F/cm^2}$. In $\mathrm{\mu F/cm^2}$,

$$C_{SG}=\frac{4.427\times40.415}{44.842}=3.99,\qquad C_{DG}=\frac{8.854\times40.415}{49.269}=7.26 .$$

Twice the single-gate value is 7.98. The ratio is 1.82, and the shortfall is $8.854/49.269=0.18$. A numerical solution of Poisson's equation, with the sheet charge summed over $k$ states and the gate charge differentiated, gives the same ratio, 1.8203.

Equal density requires different gate voltages:

$$V_{SG}=0.0109+\frac{1.602}{4.427}=0.373\ \mathrm{V},\qquad V_{DG}=0.0109+\frac{1.602}{8.854}=0.192\ \mathrm{V}.$$

Thinner insulators make the sharing more visible. At the same density but with 40 nm insulators, $C_{ox}$ is ten times smaller and the ratio rises to 1.98.

### (d) Equal gate voltage

Now $C_q$ differs between the connections. At the single-gate level $u_{SG}$, the double-gate expression $u+Q/(2C_{ox})$ is still below $V$. It increases with $u$, so $u_{DG}>u_{SG}$. Gauss's law then gives

$$\frac{Q_{DG}}{2}=C_{ox}(V-u_{DG})<C_{ox}(V-u_{SG})=Q_{SG}.$$

The total charge is less than doubled. For the parabolic band, define $x=1+e^{u/V_t}>1$, so that $Q=C_{dos}V_t\ln x$ and $C_q=C_{dos}(1-1/x)$. The charge inequality becomes $x_{DG}<x_{SG}^2$, and therefore

$$C_{q,DG}<C_{dos}\left(1-\frac1{x_{SG}^2}\right)=C_{q,SG}\left(1+\frac1{x_{SG}}\right)<2C_{q,SG}.$$

Each half of the double-gate device has quantum capacitance $C_{q,DG}/2<C_{q,SG}$. A series capacitance increases with each of its members, so $C_{DG}<2C_{SG}$ again.

At $V=0.373$ V, the double-gate density is $1.84\times10^{13}\ \mathrm{cm^{-2}}$ and $C_q$ rises to $54.8\ \mathrm{\mu F/cm^2}$. Then $C_{DG}=7.62\ \mathrm{\mu F/cm^2}$, and the ratio is 1.91. It exceeds 1.82 because the double-gate channel is now more strongly filled.

This second bound is not general. Consider a model with $V=1$ V and $V_t=2$ mV, in which a light band contributes $0.2\,C_{ox}$ to $C_q$ and a heavy band adds $4\,C_{ox}$ above $u=0.87$ V. With one gate, $u\approx1/1.2=0.83$ V, and the heavy band stays empty. With two gates, the light band alone would give $u=1/1.1=0.91$ V, so the heavy band fills. The capacitances are

$$C_{SG}\approx\frac{0.2}{1.2}C_{ox}=0.167\,C_{ox},\qquad C_{DG}\approx\frac{2\times4.2}{6.2}C_{ox}=1.35\,C_{ox}.$$

Their ratio is 8.1; with $V_t=25.9$ mV the same model gives 2.6. This is a toy case whose light band is far lighter than the band in (c), not a description of that channel. The equal-density result in (b) is untouched, because there $C_q$ is the same by construction.

### (e) What the model leaves out

The parameters lie in the rough regime of a monolayer MoS2 transistor with hafnium-oxide gates. A relative permittivity of 20 is optimistic for a film this thin, and a lower value would reduce $C_{ox}$. The following sizes use rough inputs and hold the density at $10^{13}\ \mathrm{cm^{-2}}$ unless stated.

**Series layers at the gates.** Finite screening in the gate metal, an extra gap at the interface, or an interfacial layer adds a capacitance in series with each insulator. As illustrative sizes, a vacuum-equivalent 0.05 nm lowers $C_{SG}$ and $C_{DG}$ by about 18% and 17%, 0.1 nm by 31% and 29%, and 0.5 nm of permittivity 3.9 by 37% and 35%. The ratio stays between 1.85 and 1.88. Such layers can outweigh every correction below.

**Sheet thickness.** With the inputs used here, this correction changes the capacitances more than the ones below, although a drop of the insulator permittivity to 15 would change them slightly more (about 23% and 21%). If the charge sits at the centre of a sheet 0.65 nm thick with relative permittivity 6, half the sheet adds $16.3\ \mathrm{\mu F/cm^2}$ in series with each insulator. The capacitance per gate falls from 4.43 to $3.48\ \mathrm{\mu F/cm^2}$. Then $C_{SG}$ drops to 3.21 and $C_{DG}$ to $5.94\ \mathrm{\mu F/cm^2}$, reductions of about 20% and 18%. The ratio moves to 1.85 for this centred sheet, but it depends on how the charge is spread. A charge uniform over the thickness $t$ adds $t/3\varepsilon$ to $1/C_{SG}$ and only $t/12\varepsilon$ to $1/C_{DG}$, which gives a ratio of 1.97, and the ratio would pass 2 for $C_q>6\varepsilon/t\approx49\ \mathrm{\mu F/cm^2}$. The uniform profile is an extreme: the ground state of a hard-wall well of the same width gives 1.92 and passes 2 only for $C_q$ above about $80\ \mathrm{\mu F/cm^2}$. The bound in (b) is therefore a property of the single-potential sheet.

**Exchange.** Exchange lowers the energy cost of adding electrons and so raises $C_q$. A zero-temperature estimate, using the insulator's permittivity and ignoring screening by the gates, gives $C_q\approx60\ \mathrm{\mu F/cm^2}$ and a ratio of 1.87. It omits correlation and the effect of temperature on the exchange term, which need not be small in this weakly degenerate gas, and a first-order estimate at 300 K gives about $68\ \mathrm{\mu F/cm^2}$. It also depends strongly on the permittivity that screens the interaction: with a background value of 4.5, gate screening and a layer screening length of 4.1 nm, the zero-temperature estimate is about $200\ \mathrm{\mu F/cm^2}$ and the ratio 1.96.

**Traps, valleys and temperature.** Interface traps at $10^{13}\ \mathrm{eV^{-1}cm^{-2}}$, a rough input, act as $1.6\ \mathrm{\mu F/cm^2}$ in parallel with $C_q$ if they follow the signal. The capacitance seen at the gates rises by less than 1%, while $dQ/dV$ of the band electrons falls by about 3%, and the ratio becomes 1.83 for either. The same density on both faces doubles these changes in capacitance and leaves the ratio at 1.83. A higher valley 0.2 eV up, with mass $0.6\,m_0$ and degeneracy 12, contributes about 0.4% of the lower valley's $C_q$. The share is very sensitive to the offset: about 6% at 0.13 eV, and 45% at 0.07 eV, where the ratio becomes 1.85. Degeneracy 12 ignores spin splitting of that valley; if half the states lie 70 meV higher, the three shares fall to about 0.2%, 3% and 26%. At 400 K the ratio is 1.79.

**Field and leakage.** The insulator field is 0.90 MV/cm with one gate and 0.45 MV/cm with two, against a rough breakdown field of 4 MV/cm. For a 2 eV barrier and tunnelling mass $0.2\,m_0$, a semiclassical estimate gives a leakage of about $0.03\ \mathrm{A/cm^2}$ in either connection. Its conductance equals $2\pi fC$ near $f=5$ kHz, so the capacitance should be read well above that frequency, yet below the frequency at which the channel can no longer charge through its sheet resistance. For a mobility of $30\ \mathrm{cm^2/Vs}$ and one contact, the double-gate capacitance is down 5% at about 17 MHz for a 2 μm channel and 0.7 MHz for a 10 μm channel, so a leaky insulator can close this window. These values are uncertain by several orders of magnitude, since tunnelling depends exponentially on barrier, mass and thickness: a 1.5 eV barrier gives about $1\ \mathrm{A/cm^2}$ and a corner near 0.2 MHz, and a mass of $0.11\,m_0$ gives about $15\ \mathrm{A/cm^2}$ and a corner near 3 MHz. Conduction through defects is omitted.

Taken one at a time with the baseline inputs, these estimates give equal-density ratios between about 1.8 and 1.9, but a spread charge (1.92 for a confined state, 1.97 for a uniform one) or more weakly screened exchange moves the ratio toward 2. The two together can carry it past 2: with first-order exchange at 300 K, gate screening and permittivity 20, a uniform charge gives about 2.02 and the confined state about 1.97. The output of the baseline calculation follows.

## Calculated quantities

```
Effective mass / m0: 0.50
Spin-valley degeneracy: 4
Insulator thickness: 4.0 nm
Insulator relative permittivity: 20.0
Temperature: 300 K
Thermal voltage: 25.852 mV
Electron density: 1.00e+13 cm^-2
Charge Q: 1.6022 uC/cm2
Cox, one gate: 4.4271 uF/cm2
Cdos, degenerate limit: 66.928 uF/cm2
Level u at this density: 10.90 mV
Cq at this density: 40.415 uF/cm2
C single gate: 3.9900 uF/cm2
C tied double gate: 7.2630 uF/cm2
Twice C single gate: 7.9801 uF/cm2
Ratio, formula: 1.8203
Ratio, Poisson solution: 1.8203
Shortfall from 2: 0.1797
Gate voltage, single: 0.3728 V
Gate voltage, double: 0.1919 V
Same V: double-gate level u: 38.99 mV
Same V: double-gate density: 1.845e+13 cm^-2
Same V: charge ratio: 1.8447
Same V: double-gate Cq: 54.801 uF/cm2
Same V: C double gate: 7.6226 uF/cm2
Same V: capacitance ratio: 1.9104
Same V: ratio, heavy second band model: 8.13
Ratio with 40 nm insulators, same density: 1.9786
Sheet thickness (rough): 0.65 nm
Sheet relative permittivity (rough): 6.0
Half-sheet capacitance: 16.35 uF/cm2
Gate capacitance with half sheet: 3.484 uF/cm2
C single with half sheet: 3.207 uF/cm2
C double with half sheet: 5.943 uF/cm2
Ratio with half sheet: 1.8530
Cq with T=0 exchange estimate: 59.79 uF/cm2
Ratio with exchange estimate: 1.8710
Trap density (rough): 1.0e+13 /eV/cm2
Trap capacitance: 1.602 uF/cm2
Ratio with traps added to Cq: 1.8260
Higher valley offset (rough): 0.20 eV
Higher valley share of Cq: 0.397 %
Same V: double-gate valley share: 0.866 %
Ratio at 400 K, same density: 1.7910
Insulator field, single: 0.905 MV/cm
Insulator field, double, same density: 0.452 MV/cm
Insulator field, double, same V: 0.835 MV/cm
Breakdown field (rough input): 4 MV/cm
Tunnel barrier (rough): 2.0 eV
Tunnel mass / m0 (rough): 0.2
Leakage, single: 2.6e-02 A/cm2
Leakage, double, same density: 2.8e-02 A/cm2
Leakage corner frequency, single: 5.7 kHz
Leakage corner frequency, double: 4.4 kHz
```
